# Eigenchannels and Zero-Temperature Shot Noise in a Symmetry-Filtering Tunnel Junction: a numerical check

```python
"""
Result under test: for a coherent two-terminal conductor with transmission
matrix t = U diag(sqrt(T_n)) V^dagger, the zero-temperature noise is
    S_I = (2 e^3 |V| / h) * sum_n T_n (1 - T_n)      (one-sided, Poisson = 2 e I)
with spin channels counted separately.
Symbols: T_n eigenchannel transmissions; S scattering matrix, blocks r, t, t', r';
F Fano factor S_I/(2 e I); k_par transverse wavevector (1/nm); d barrier thickness.
Model junction: one Delta1 channel and two Delta5 channels, effective-mass barrier,
delta-function potential at the left interface that breaks the fourfold symmetry
and so mixes Delta1 with Delta5 even at k_par = 0. Energies eV, lengths nm.
"""
import numpy as np
from scipy import constants as const

e, h, kB = const.e, const.h, const.k
C = 2 * const.m_e * e / const.hbar**2 * 1e-18      # 2 m0/hbar^2 in 1/(eV nm^2)

# ---------- rough model parameters: order Delta1, Delta5a, Delta5b ----------
FERMI = np.array([4.0, 2.0, 2.0])      # Fermi energy above each band bottom, eV
HEIGHT = np.array([1.0, 2.0, 2.0])     # barrier height above Fermi level, eV
MASS = np.array([0.4, 1.0, 1.0])       # barrier mass / free mass
MIX = 0.4                              # interface mixing strength, eV nm
W = np.zeros((3, 3))
W[0, 1:] = W[1:, 0] = MIX / np.sqrt(2)
THICK = 0.42                           # nm


def scatter(k_par, d=THICK, shift=0.0, lower=0.0, aniso=1.0, use=(0, 1, 2)):
    """Flux-normalised S matrix of open channels, and their number per lead.
    shift: energy above Fermi level; lower: reduction of barrier heights;
    aniso: barrier mass along the current / transverse barrier mass."""
    use = list(use)
    n = len(use)
    m = MASS[use]
    k2 = C * (FERMI[use] + shift) - k_par**2
    k = np.sqrt(k2 + 0j)
    kap = np.sqrt(C * m * (HEIGHT[use] - shift - lower) + aniso * k_par**2)
    decay = np.exp(-kap * d)
    one, zero = np.eye(n), np.zeros((n, n))
    D = np.diag
    w = C * W[np.ix_(use, use)]
    # unknowns: wave out to left, two barrier waves, wave out to right
    lhs = np.block([
        [one, -one, -D(decay), zero],
        [1j * D(k) - w, -D(kap / m), D(kap * decay / m), zero],
        [zero, D(decay), one, -one],
        [zero, -D(kap * decay / m), D(kap / m), -1j * D(k)]])
    rhs = np.block([[-one, zero], [1j * D(k) + w, zero],
                    [zero, one], [zero, -1j * D(k)]])
    x = np.linalg.solve(lhs, rhs)
    out = np.vstack([x[:n], x[3 * n:]])
    is_open = np.where(np.tile(k2 > 0, 2))[0]
    root = np.sqrt(np.tile(k, 2)[is_open].real)
    S = out[np.ix_(is_open, is_open)] * root[:, None] / root[None, :]
    return S, len(is_open) // 2


def area_sums(points=300, **kw):
    """Sums of T and of T(1-T) over k_par, per nm^2 of junction."""
    use = list(kw.get("use", (0, 1, 2)))
    k_max = np.sqrt(C * (FERMI[use].max() + kw.get("shift", 0.0)))
    step = k_max / points
    total = np.zeros(2)
    for q in (np.arange(points) + 0.5) * step:
        S, n = scatter(q, **kw)
        T = np.linalg.svd(S[n:, :n], compute_uv=False)**2
        total += np.array([T.sum(), (T * (1 - T)).sum()]) * q * step / (2 * np.pi)
    return total


# ---------- test 1: charge statistics from many-electron time evolution ----------
bond = -np.array([[0.7, 0.1], [0.3, 0.4]])   # hopping, left legs -> right legs
rung = 0.3                                   # coupling between the two legs
half = 200                                   # lattice columns on each side
dim = 4 * half
H = np.zeros((dim, dim))
for x in range(2 * half):
    H[2*x, 2*x+1] = H[2*x+1, 2*x] = rung
    if x + 1 < 2 * half:
        hop = bond if x == half - 1 else -np.eye(2)
        H[2*x+2:2*x+4, 2*x:2*x+2] = hop
        H[2*x:2*x+2, 2*x+2:2*x+4] = hop.T
levels, vec = np.linalg.eigh(H)


def charge_moments(time):
    """Mean and variance of electron number on the initially empty right half."""
    prop = (vec[2*half:] * np.exp(-1j * levels * time)) @ vec[:2*half].T
    corr = prop @ prop.conj().T
    mean = np.trace(corr).real
    return np.array([mean, mean - np.sum(np.abs(corr)**2)])


t_a, t_b = 90.0, 180.0
rate_evolved = (charge_moments(t_b) - charge_moments(t_a)) / (t_b - t_a)

Q = np.array([[1, 1], [1, -1]]) / np.sqrt(2)
n_energy = 3000
width = 2 * (2 + rung)
rate_svd = np.zeros(2)
for energy in -width / 2 + (np.arange(n_energy) + 0.5) * width / n_energy:
    x = energy - np.array([rung, -rung])
    inside = np.sqrt(np.maximum(4 - x**2, 0))
    outside = np.sign(x) * np.sqrt(np.maximum(x**2 - 4, 0))
    surface = (x - 1j * inside - outside) / 2
    g = Q @ np.diag(surface) @ Q
    root_a = Q @ np.diag(np.sqrt(inside)) @ Q
    t_lat = root_a @ bond @ np.linalg.inv(np.eye(2) - g @ bond.T @ g @ bond) @ root_a
    T = np.linalg.svd(t_lat, compute_uv=False)**2
    assert T.max() < 1 + 1e-9
    rate_svd += np.array([T.sum(), (T * (1 - T)).sum()]) * width / n_energy / (2*np.pi)
print("Lattice test, rates in hopping/hbar:")
print(f" mean charge rate: evolved {rate_evolved[0]:.4f}, from T_n {rate_svd[0]:.4f}")
print(f" variance rate: evolved {rate_evolved[1]:.4f}, from T_n {rate_svd[1]:.4f}")
# finite observation time leaves logarithmic and oscillating remainders
assert abs(rate_evolved[0] / rate_svd[0] - 1) < 0.01
assert abs(rate_evolved[1] / rate_svd[1] - 1) < 0.02

# ---------- test 2: eigenchannels of the junction at k_par = 0 ----------
for q in (0.0, 5.0, 9.0):                    # Delta5 is closed at the last one
    S, n = scatter(q)
    assert np.allclose(S.conj().T @ S, np.eye(2 * n), atol=1e-10)
assert n == 1
S, n = scatter(0.0)
r, t = S[:n, :n], S[n:, :n]
U, sing, Vh = np.linalg.svd(t)
T = sing**2
noise_sum = np.sum(T * (1 - T))
assert np.allclose(Vh @ r.conj().T @ r @ Vh.conj().T, np.diag(1 - T), atol=1e-10)

# noise from the current operator, zero and finite temperature
P = np.diag([1.0] * n + [0.0] * n)
A = P - S.conj().T @ P @ S
trace_zero = np.trace(P @ A @ (np.eye(2 * n) - P) @ A).real
assert abs(trace_zero - noise_sum) < 1e-10


def thermal_sum(sumT2, sumT1mT, eV, kT):
    """Noise divided by 2 e^2/h, in the energy unit of eV and kT."""
    return 2 * kT * sumT2 + eV / np.tanh(eV / (2 * kT)) * sumT1mT


eV_test, kT_test = 1.0, 0.3
grid = np.linspace(-14, 15, 6001)
f_left = 1 / (1 + np.exp((grid - eV_test) / kT_test))
f_right = 1 / (1 + np.exp(grid / kT_test))
f = np.vstack([f_left] * n + [f_right] * n)
integrand = np.einsum('ie,ij,je,ji->e', f, A, 1 - f, A).real
numeric = np.sum(integrand) * (grid[1] - grid[0])
assert abs(numeric / thermal_sum(np.sum(T**2), noise_sum, eV_test, kT_test) - 1) < 1e-6

# uncoupled Delta5 partner against the analytic single-barrier transmission
k5, kap5 = np.sqrt(C * FERMI[1]), np.sqrt(C * MASS[1] * HEIGHT[1])
v_in, v_bar = k5, kap5 / MASS[1]
T5 = 1 / (1 + ((v_in**2 + v_bar**2) / (2*v_in*v_bar) * np.sinh(kap5 * THICK))**2)
assert np.min(np.abs(T - T5)) < 1e-10

# symmetry-basis probabilities miss the off-diagonal part of t^dagger t
p = np.sum(np.abs(t)**2, axis=0)
naive = np.sum(p * (1 - p))
tt = t.conj().T @ t
off = np.sum(np.abs(tt - np.diag(np.diag(tt)))**2)
assert off > 1e-4 and abs(naive - noise_sum - off) < 1e-10

print(f"Inputs: barrier {THICK} nm, interface mixing {MIX} eV nm")
print(f" Delta1: Fermi {FERMI[0]} eV, height {HEIGHT[0]} eV, mass {MASS[0]} m0")
print(f" Delta5: Fermi {FERMI[1]} eV, height {HEIGHT[1]} eV, mass {MASS[1]} m0")
print(f" decay constants: Delta1 {np.sqrt(C*MASS[0]*HEIGHT[0]):.2f}, Delta5 {kap5:.2f} 1/nm")
print("At k_par = 0 (dimensionless):")
print(" |t_ij|^2, rows out, columns in (Delta1, Delta5a, Delta5b):")
for row in np.abs(t)**2:
    print("  " + "  ".join(f"{v:.5f}" for v in row))
print(" T_n: " + ", ".join(f"{v:.5f}" for v in T))
print(f" uncoupled Delta5 partner, analytic T: {T5:.5f}")
print(f" Delta1 weight of leading eigenchannel: in {abs(Vh[0,0])**2:.4f}, out {abs(U[0,0])**2:.4f}")
print(" input probabilities p_j: " + ", ".join(f"{v:.5f}" for v in p))
print(f" sum T_n {T.sum():.5f}, sum T_n(1-T_n) {noise_sum:.5f}, F {noise_sum/T.sum():.4f}")
print(f" symmetry-basis sum p(1-p) {naive:.5f}, off-diagonal part {off:.5f}")
print(f" symmetry-basis noise too large by {100*(naive/noise_sum-1):.2f} %")

# ---------- worked pillar ----------
diameter, volt, temp = 20.0, 2e-3, 1.0       # nm, V, K
area = np.pi * diameter**2 / 4
base = area_sums()
fine = area_sums(points=600)
assert np.all(np.abs(base / fine - 1) < 3e-3)
G = e**2 / h * area * base[0]
current = G * volt
noise = 2 * e**3 * volt / h * area * base[1]
fano = base[1] / base[0]
assert abs(noise / (2 * e * current) - fano) < 1e-12
print(f"Pillar: diameter {diameter:.0f} nm, bias {volt*1e3:.0f} mV, temperature {temp:.0f} K")
print(f" sum T_n {area*base[0]:.2f}, sum T_n(1-T_n) {area*base[1]:.2f}")
print(f" resistance {1/G:.1f} ohm, resistance-area {area*1e-6/G:.4f} ohm um2")
print(f" current {current*1e6:.2f} uA, Poisson noise {2*e*current:.3e} A2/Hz")
print(f" shot noise {noise:.3e} A2/Hz = {np.sqrt(noise)*1e12:.2f} pA/sqrt(Hz), F {fano:.4f}")
deficits = [1 - fano]
for d in (0.63, 1.05):
    s = area_sums(d=d)
    deficits.append(1 - s[1] / s[0])
    print(f" barrier {d} nm: resistance-area {1e-6*h/e**2/s[0]:.3f} ohm um2, F {s[1]/s[0]:.5f}")
assert deficits[0] > deficits[1] > deficits[2] > 0 and deficits[2] < 0.02

# ---------- size of neglected effects ----------
print("Neglected effects:")
for temperature in (temp, 300.0):
    ratio = thermal_sum(base[0] - base[1], base[1], volt, kB*temperature/e) / (volt*base[1])
    print(f" noise at {temperature:.0f} K / zero-temperature noise: {ratio:.3f}")
s = area_sums(shift=volt)
print(f" noise sum change for energy shift of full bias: {100*(s[1]/base[1]-1):.3f} %")
eps_r = 3.0
image = e * np.log(2) / (4 * np.pi * const.epsilon_0 * eps_r * THICK * 1e-9)
s = area_sums(lower=image)
print(f" image lowering at mid-barrier (permittivity {eps_r:.0f}): {image:.2f} eV")
print(f"  with this minimum lowering across the whole barrier: conductance x {s[0]/base[0]:.2f}, F {s[1]/s[0]:.4f}")
s = area_sums(aniso=0.5)
print(f" transverse barrier mass doubled: conductance x {s[0]/base[0]:.3f}, F {s[1]/s[0]:.4f}")
s = area_sums(use=(1, 2))
print(f" minority spin (Delta5 only): conductance {100*s[0]/base[0]:.2f} % of majority")
print(f"  F with both spins: {(s[1]+base[1])/(s[0]+base[0]):.4f}")
rho = 1e-7                                   # ohm m, rough lead resistivity
spread = rho / (2 * diameter * 1e-9)
print(f" spreading resistance of one lead {spread:.2f} ohm (resistivity {rho*1e8:.0f} uohm cm)")
print(f"  measured noise factor for one lead, at fixed junction voltage: {(1/(1+spread*G))**2:.3f}")
hooge = 1e-10                                # um^2, rough 1/f parameter
corner = hooge / (area * 1e-6) * current**2 / noise
print(f" 1/f corner {corner/1e6:.1f} MHz (parameter {hooge:.0e} um2)")
print(f" quantum frequency eV/h: {e*volt/h/1e9:.0f} GHz")
print(f" barrier field {volt/(THICK*1e-7)/1e6:.4f} MV/cm")
print(f" current density {current/(area*1e-14):.2e} A/cm2")
print("tests ok")
```

Printed output:

```
Lattice test, rates in hopping/hbar:
 mean charge rate: evolved 0.7156, from T_n 0.7156
 variance rate: evolved 0.1608, from T_n 0.1609
Inputs: barrier 0.42 nm, interface mixing 0.4 eV nm
 Delta1: Fermi 4.0 eV, height 1.0 eV, mass 0.4 m0
 Delta5: Fermi 2.0 eV, height 2.0 eV, mass 1.0 m0
 decay constants: Delta1 3.24, Delta5 7.25 1/nm
At k_par = 0 (dimensionless):
 |t_ij|^2, rows out, columns in (Delta1, Delta5a, Delta5b):
  0.12172  0.04498  0.04498
  0.00197  0.00628  0.00073
  0.00197  0.00073  0.00628
 T_n: 0.21547, 0.00906, 0.00512
 uncoupled Delta5 partner, analytic T: 0.00906
 Delta1 weight of leading eigenchannel: in 0.5731, out 0.9820
 input probabilities p_j: 0.12566, 0.05199, 0.05199
 sum T_n 0.22964, sum T_n(1-T_n) 0.18311, F 0.7974
 symmetry-basis sum p(1-p) 0.20844, off-diagonal part 0.02534
 symmetry-basis noise too large by 13.84 %
Pillar: diameter 20 nm, bias 2 mV, temperature 1 K
 sum T_n 88.41, sum T_n(1-T_n) 79.35
 resistance 292.0 ohm, resistance-area 0.0917 ohm um2
 current 6.85 uA, Poisson noise 2.195e-24 A2/Hz
 shot noise 1.970e-24 A2/Hz = 1.40 pA/sqrt(Hz), F 0.8975
 barrier 0.63 nm: resistance-area 0.641 ohm um2, F 0.97246
 barrier 1.05 nm: resistance-area 19.439 ohm um2, F 0.99814
Neglected effects:
 noise at 1 K / zero-temperature noise: 1.010
 noise at 300 K / zero-temperature noise: 28.818
 noise sum change for energy shift of full bias: 0.126 %
 image lowering at mid-barrier (permittivity 3): 0.79 eV
  with this minimum lowering across the whole barrier: conductance x 1.83, F 0.8386
 transverse barrier mass doubled: conductance x 1.964, F 0.8866
 minority spin (Delta5 only): conductance 7.75 % of majority
  F with both spins: 0.9045
 spreading resistance of one lead 2.50 ohm (resistivity 10 uohm cm)
  measured noise factor for one lead, at fixed junction voltage: 0.983
 1/f corner 7.6 MHz (parameter 1e-10 um2)
 quantum frequency eV/h: 484 GHz
 barrier field 0.0476 MV/cm
 current density 2.18e+06 A/cm2
tests ok
```
